# Grid Frequency of a Stationary Cold Plasma with Linear Weighting: verification in Python

```python
"""
Result under test: a cold stationary electron plasma on a periodic 1D particle grid,
with linear weighting, three-point Poisson equation and centred-difference field,
oscillates in continuous time at omega = omega_p*cos(k*dx/2), for k not zero,
f = 1/2 and displacements much smaller than dx.
Symbols: k wavenumber, dx cell size, theta = k*dx/2, omega_p plasma frequency,
f mean fractional position of the particles inside a cell, p alias number.
Numerical tests use dx = 1 and omega_p = 1. Like charges repel, so the sign of
the electron charge drops out of the motion.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import newton
from scipy.special import wofz


def alias_data(theta, p_max):
    """Alias wavenumbers, squared weight transform, and kappa/K^2."""
    p = np.arange(-p_max, p_max + 1)
    k_alias = 2 * theta + 2 * np.pi * p
    shape_squared = np.sinc(k_alias / (2 * np.pi)) ** 4
    ratio = np.sin(2 * theta) / (4 * np.sin(theta) ** 2)
    return k_alias, shape_squared, ratio


def alias_frequency(theta, p_max):
    k_alias, shape_squared, ratio = alias_data(theta, p_max)
    return np.sqrt(ratio * np.sum(k_alias * shape_squared))


def field_operator(cells):
    """Matrix from node charge to node field, built from node differences."""
    identity = np.eye(cells)
    right = np.roll(identity, 1, axis=1)
    left = np.roll(identity, -1, axis=1)
    return -0.5 * (right - left) @ np.linalg.pinv(2 * identity - right - left)


def deposit_and_push(x, cells, operator):
    """Linear deposition, field solution and linear force interpolation."""
    floor = np.floor(x)
    fraction = x - floor
    a = floor.astype(int) % cells
    b = (a + 1) % cells
    density = np.bincount(a, 1 - fraction, cells) + np.bincount(b, fraction, cells)
    charge = density * cells / len(x) - 1
    field = operator @ charge
    return (1 - fraction) * field[a] + fraction * field[b], charge


def load(cells, offsets):
    return (np.arange(cells)[:, None] + np.asarray(offsets)[None, :]).ravel()


def squared_frequencies(cells, offsets):
    """Eigenvalues of the numerically differentiated particle force."""
    x = load(cells, offsets)
    operator = field_operator(cells)
    step = 1e-3
    matrix = np.zeros((len(x), len(x)))
    for i in range(len(x)):
        shift = np.zeros(len(x))
        shift[i] = step
        plus = deposit_and_push(x + shift, cells, operator)[0]
        minus = deposit_and_push(x - shift, cells, operator)[0]
        matrix[:, i] = -(plus - minus) / (2 * step)
    return np.linalg.eigvals(matrix)


def loaded_square(theta, f):
    return np.cos(theta) * (np.cos(theta) + 1j * (2 * f - 1) * np.sin(theta))


# Explicit alias sums against the closed form
for theta in np.linspace(0.05, 1.5, 12):
    assert abs(alias_frequency(theta, 2000) - np.cos(theta)) < 1e-6

# Spectrum of the actual particle force, centred and off-centre loading
cells_test = 12
off_centre = [0.05, 0.30, 0.55, 0.80]
loadings = [[0.5], [0.125, 0.375, 0.625, 0.875], [0.3], off_centre]
for offsets in loadings:
    found = squared_frequencies(cells_test, offsets)
    modes = np.array([m for m in range(-5, 7) if m != 0])
    expected = loaded_square(np.pi * modes / cells_test, np.mean(offsets))
    expected = np.append(expected, 0.0)
    distance = abs(expected[:, None] - found[None, :])
    assert distance.min(axis=0).max() < 1e-7
    assert distance.min(axis=1).max() < 1e-7
    assert np.sum(abs(found) > 1e-5) == cells_test - 2

# Time-domain particle run for the mode of the worked example
cells = 64
mode = 8
theta = np.pi * mode / cells
grid_ratio = np.cos(theta)
time_step = 0.2
x = load(cells, [0.125, 0.375, 0.625, 0.875])
x = x + 1e-3 * np.sin(2 * theta * x)
operator = field_operator(cells)
node_wave = np.cos(2 * theta * np.arange(cells))
acceleration, charge = deposit_and_push(x, cells, operator)
velocity = 0.5 * time_step * acceleration
signal = [charge @ node_wave]
for _ in range(1500):
    x = x + time_step * velocity
    acceleration, charge = deposit_and_push(x, cells, operator)
    velocity = velocity + time_step * acceleration
    signal.append(charge @ node_wave)
signal = np.array(signal)
i = np.where(signal[:-1] * signal[1:] < 0)[0]
crossing = time_step * (i + signal[i] / (signal[i] - signal[i + 1]))
measured = np.pi * (len(crossing) - 1) / (crossing[-1] - crossing[0])
leapfrog = 2 / time_step * np.arcsin(0.5 * time_step * grid_ratio)
assert abs(measured - leapfrog) < 1e-4
assert abs(leapfrog - grid_ratio) > 5e-4  # the run can resolve the time-step shift


# Warm plasma: Maxwellian response of every alias
def warm_response(w, k, thermal_speed):
    zeta = w / (np.sqrt(2) * abs(k) * thermal_speed)
    z_prime = -2 * (1 + zeta * 1j * np.sqrt(np.pi) * wofz(zeta))
    return z_prime / (2 * k * thermal_speed ** 2)


def warm_root(theta, thermal_speed):
    k_alias, shape_squared, ratio = alias_data(theta, 200)

    def dispersion(w):
        response = warm_response(w, k_alias, thermal_speed)
        return 1 - ratio * np.sum(shape_squared * response)

    root = newton(dispersion, np.cos(theta) + 1e-3j, tol=1e-11, maxiter=100)
    assert abs(dispersion(root)) < 1e-7
    return root


for k_test in (2.0, -2.0):
    w_test, speed_test = 1 + 0.3j, 0.4

    def integrand(v):
        weight = np.exp(-0.5 * (v / speed_test) ** 2)
        weight /= np.sqrt(2 * np.pi) * speed_test
        return k_test * weight / (w_test - k_test * v) ** 2

    real = quad(lambda v: integrand(v).real, -4, 4, limit=200)[0]
    imag = quad(lambda v: integrand(v).imag, -4, 4, limit=200)[0]
    assert abs(real + 1j * imag - warm_response(w_test, k_test, speed_test)) < 1e-7
# A small thermal shift remains at this low but finite temperature
assert abs(warm_root(theta, 0.01) - grid_ratio) < 5e-4

# Worked example: assumed values for a cold-electron plasma with oxygen ions
density_cm3 = 1e10
temperature_ev = 0.05
dx_mm = 0.2
pressure_mtorr = 10.0
gas_temperature = 300.0
cross_section_cm2 = 2e-16
negative_ion_ratio = 5.0
oxygen_mass_u = 15.999

n = density_cm3 * 1e6
thermal_energy = temperature_ev * const.e
omega_p = np.sqrt(n * const.e ** 2 / (const.epsilon_0 * const.m_e))
debye = np.sqrt(const.epsilon_0 * thermal_energy / (n * const.e ** 2))
dx = dx_mm * 1e-3
k = 2 * theta / dx
f_plasma = omega_p / (2 * np.pi * 1e6)
f_grid = f_plasma * grid_ratio
grid_shift = grid_ratio - 1
thermal_shift = np.sqrt(1 + 3 * (k * debye) ** 2) - 1
warm = warm_root(theta, debye / dx)
assert warm.imag > 0  # finite-grid growth, not damping

gas_density = pressure_mtorr * 1e-3 * const.torr / (const.k * gas_temperature)
mean_speed = np.sqrt(8 * thermal_energy / (np.pi * const.m_e))
neutral_rate = gas_density * cross_section_cm2 * 1e-4 * mean_speed
coulomb_log = np.log(12 * np.pi * n * debye ** 3)
coulomb_rate = (4 * np.sqrt(2 * np.pi) * n * const.e ** 4 * coulomb_log
                / (3 * (4 * np.pi * const.epsilon_0) ** 2
                   * np.sqrt(const.m_e) * thermal_energy ** 1.5))
mass_ratio = const.m_e / (oxygen_mass_u * const.atomic_mass)
ion_shift = np.sqrt(1 + (1 + 2 * negative_ion_ratio) * mass_ratio) - 1
step_shift = leapfrog / grid_ratio - 1
off_root = np.sqrt(loaded_square(theta, np.mean(off_centre)))
off_growth = abs(off_root.imag)
neglected = [thermal_shift, abs(warm.real - grid_ratio), warm.imag,
             neutral_rate / (2 * omega_p), coulomb_rate / (2 * omega_p),
             ion_shift, step_shift]
assert max(neglected) < abs(grid_shift)

print(f"electron density: {density_cm3:.1e} cm^-3")
print(f"electron temperature: {temperature_ev:.3f} eV")
print(f"gas pressure: {pressure_mtorr:.1f} mTorr")
print(f"gas temperature: {gas_temperature:.0f} K")
print(f"cell size: {dx_mm:.2f} mm")
print(f"number of cells: {cells}")
print(f"wavelength: {2 * np.pi / k * 1e3:.2f} mm")
print(f"k dx: {2 * theta:.5f} rad")
print(f"Debye length: {debye * 1e3:.5f} mm")
print(f"dx / Debye length: {dx / debye:.3f}")
print(f"k times Debye length: {k * debye:.5f}")
print(f"omega_p: {omega_p:.4e} rad/s")
print(f"true cold frequency: {f_plasma:.2f} MHz")
print(f"grid cold frequency: {f_grid:.2f} MHz")
print(f"grid frequency / plasma frequency: {grid_ratio:.6f}")
print(f"grid shift: {100 * grid_shift:.3f} %")
print(f"long-wave estimate of shift: {-100 * theta ** 2 / 2:.3f} %")
print("frequency/omega_p: p=0 only, |p|<=1, all aliases")
for fraction in (0.25, 0.5, 0.75):
    angle = fraction * np.pi / 2
    print(f"  k dx/pi={fraction:.2f}: {alias_frequency(angle, 0):.6f}, "
          f"{alias_frequency(angle, 1):.6f}, {np.cos(angle):.6f}")
print(f"time step: {time_step / omega_p * 1e12:.2f} ps")
print(f"omega_p dt: {time_step:.2f}")
print(f"particle-run frequency/omega_p: {measured:.6f}")
print(f"leapfrog prediction/omega_p: {leapfrog:.6f}")
print(f"time-step frequency shift: {100 * step_shift:.4f} %")
print(f"off-centre mean position f: {np.mean(off_centre):.3f}")
print(f"off-centre growth/omega_p: {off_growth:.5f}")
print(f"off-centre e-folding time: {1e9 / (off_growth * omega_p):.3f} ns")
print(f"physical thermal shift (Bohm-Gross): {100 * thermal_shift:.3f} %")
print(f"warm grid frequency/omega_p: {warm.real:.6f}")
print(f"warm finite-grid growth/omega_p: {warm.imag:.3e}")
print(f"warm growth e-folding time: {1e9 / (warm.imag * omega_p):.1f} ns")
print(f"assumed neutral cross-section: {cross_section_cm2:.1e} cm^2")
print(f"neutral damping/omega_p: {neutral_rate / (2 * omega_p):.3e}")
print(f"Coulomb logarithm: {coulomb_log:.3f}")
print(f"electron-ion damping/omega_p without negative ions: {coulomb_rate / (2 * omega_p):.3e}")
print(f"assumed negative-ion/electron ratio: {negative_ion_ratio:.1f}")
print(f"oxygen ion mass: {oxygen_mass_u:.3f} u")
print(f"ion-motion frequency shift: {100 * ion_shift:.4f} %")
print("every check passed")
```

Running it gives:

```
electron density: 1.0e+10 cm^-3
electron temperature: 0.050 eV
gas pressure: 10.0 mTorr
gas temperature: 300 K
cell size: 0.20 mm
number of cells: 64
wavelength: 1.60 mm
k dx: 0.78540 rad
Debye length: 0.01662 mm
dx / Debye length: 12.032
k times Debye length: 0.06528
omega_p: 5.6415e+09 rad/s
true cold frequency: 897.87 MHz
grid cold frequency: 829.52 MHz
grid frequency / plasma frequency: 0.923880
grid shift: -7.612 %
long-wave estimate of shift: -7.711 %
frequency/omega_p: p=0 only, |p|<=1, all aliases
  k dx/pi=0.25: 0.924650, 0.923936, 0.923880
  k dx/pi=0.50: 0.718348, 0.707842, 0.707107
  k dx/pi=0.75: 0.429607, 0.385280, 0.382683
time step: 35.45 ps
omega_p dt: 0.20
particle-run frequency/omega_p: 0.925199
leapfrog prediction/omega_p: 0.925199
time-step frequency shift: 0.1428 %
off-centre mean position f: 0.425
off-centre growth/omega_p: 0.02869
off-centre e-folding time: 6.179 ns
physical thermal shift (Bohm-Gross): 0.637 %
warm grid frequency/omega_p: 0.930347
warm finite-grid growth/omega_p: 9.206e-04
warm growth e-folding time: 192.6 ns
assumed neutral cross-section: 2.0e-16 cm^2
neutral damping/omega_p: 8.538e-05
Coulomb logarithm: 7.457
electron-ion damping/omega_p without negative ions: 1.718e-03
assumed negative-ion/electron ratio: 5.0
oxygen ion mass: 15.999 u
ion-motion frequency shift: 0.0189 %
every check passed
```
